# Counting Poisson Solves for Exact Exchange in a 64-Atom Silicon Cell: a program that tests the result

```python
"""Exchange energy of a 64-atom silicon cell from unordered orbital pairs.

Result under test: for N doubly occupied real Gamma-point orbitals phi_i,
  E_x = -sum_ij (ij|ij) = -[sum_i (ii|ii) + 2 sum_{i<j} (ij|ij)],
so N(N+1)/2 Poisson solves replace N^2.  For N = 128: 8256 replace 16384.
(ij|ij) is the Coulomb self-interaction of the pair density phi_i phi_j.
xi is the Ewald constant of a cubic cell divided by its edge L.
Hartree atomic units are used internally.  The orbitals come from the
Cohen-Bergstresser empirical pseudopotential, in a small plane-wave basis.
"""
import os
for variable in ("OPENBLAS_NUM_THREADS", "OMP_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import itertools
import numpy as np
from scipy import constants, fft
from scipy.linalg import eigh
from scipy.special import erfc

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
KB_EV = constants.k / constants.e
AXES = (-3, -2, -1)
lattice_nm = 0.543
lattice = lattice_nm / BOHR_NM


def crystal_potential(delta, mult):
    """Fourier coefficients in hartree; origin at a bond centre."""
    allowed = np.all(delta % mult == 0, axis=-1)
    hkl = delta // mult
    square = np.sum(hkl**2, axis=-1)
    form_rydberg = (-0.21 * (square == 3) + 0.04 * (square == 8)
                    + 0.08 * (square == 11))
    return 0.5 * form_rydberg * allowed * np.cos(np.pi / 4 * hkl.sum(axis=-1))


def silicon_orbitals(mult, grid):
    """Real occupied orbitals of a cube of mult^3 conventional cells."""
    length = mult * lattice
    waves = np.array([m for m in itertools.product(range(-6, 7), repeat=3)
                      if m >= (0, 0, 0)
                      and sum(x * x for x in m) <= 35 * mult**2 / 4])
    zero = np.all(waves == 0, axis=1)
    weight = np.where(zero, np.sqrt(0.5), 1.0)
    kinetic = 0.5 * (2 * np.pi / length)**2 * np.sum(waves**2, axis=1)
    minus = crystal_potential(waves[:, None] - waves[None], mult)
    plus = crystal_potential(waves[:, None] + waves[None], mult)
    h_cos = np.diag(kinetic) + np.outer(weight, weight) * (minus + plus)
    h_sin = (np.diag(kinetic) + minus - plus)[np.ix_(~zero, ~zero)]
    e_cos, c_cos = eigh(h_cos)
    e_sin, c_sin = eigh(h_sin)
    energies = np.concatenate([e_cos, e_sin])
    order = np.argsort(energies)
    n_occ = 8 * mult**3 * 4 // 2
    orbitals = np.empty((n_occ, grid, grid, grid))
    px, py, pz = waves.T
    for number, state in enumerate(order[:n_occ]):
        amplitude = np.zeros(len(waves), dtype=complex)
        if state < len(e_cos):
            amplitude[:] = weight * c_cos[:, state]
        else:
            amplitude[~zero] = -1j * c_sin[:, state - len(e_cos)]
        spectrum = np.zeros((grid,) * 3, dtype=complex)
        spectrum[px, py, pz] += amplitude / np.sqrt(2)
        spectrum[-px, -py, -pz] += amplitude.conj() / np.sqrt(2)
        orbitals[number] = (fft.ifftn(spectrum).real * grid**3
                            / np.sqrt(length**3))
    gap = energies[order[n_occ]] - energies[order[n_occ - 1]]
    cutoff = 0.5 * (2 * np.pi / length)**2 * 35 * mult**2 / 4
    return orbitals, length, gap, len(energies), cutoff


def coulomb_kernel(length, grid, half):
    """4 pi / G^2 with the G = 0 entry set to zero."""
    m = np.fft.fftfreq(grid, 1 / grid)
    mz = np.arange(grid // 2 + 1) if half else m
    g2 = (2 * np.pi / length)**2 * (m[:, None, None]**2
                                    + m[None, :, None]**2 + mz**2)
    g2[0, 0, 0] = 1.0
    kernel = 4 * np.pi / g2
    kernel[0, 0, 0] = 0.0
    return kernel


def solve_real(density, kernel):
    grid = density.shape[-1]
    return fft.irfftn(kernel * fft.rfftn(density, axes=AXES),
                      s=(grid,) * 3, axes=AXES)


def solve_complex(density, kernel):
    return fft.ifftn(kernel * fft.fftn(density, axes=AXES), axes=AXES)


def unordered_energy(orbitals, length, block=16):
    """Solve in reciprocal space and sum each pair energy there."""
    grid = orbitals.shape[-1]
    multiplicity = np.full(grid // 2 + 1, 2.0)
    multiplicity[[0, -1]] = 1.0
    energy_kernel = (coulomb_kernel(length, grid, True) * multiplicity
                     * length**3 / grid**6).ravel()
    diagonal = off_diagonal = 0.0
    solves = 0
    for i, orbital in enumerate(orbitals):
        for start in range(i, len(orbitals), block):
            pairs = orbital * orbitals[start:start + block]
            spectrum = fft.rfftn(pairs, axes=AXES).reshape(len(pairs), -1)
            integrals = (spectrum.real**2 + spectrum.imag**2) @ energy_kernel
            solves += len(pairs)
            if start == i:
                diagonal += integrals[0]
                off_diagonal += integrals[1:].sum()
            else:
                off_diagonal += integrals.sum()
    return -diagonal, -2 * off_diagonal, solves


def unordered_action(orbitals, length):
    """Each pair potential serves both orbitals of its pair."""
    kernel = coulomb_kernel(length, orbitals.shape[-1], True)
    action = np.zeros_like(orbitals)
    for i, orbital in enumerate(orbitals):
        potentials = solve_real(orbital * orbitals[i:], kernel)
        action[i] -= np.sum(orbitals[i:] * potentials, axis=0)
        action[i + 1:] -= orbital * potentials[1:]
    return action


def ordered_integrals(orbitals, length):
    """Every ordered pair is solved separately; complex orbitals allowed."""
    grid = orbitals.shape[-1]
    kernel = coulomb_kernel(length, grid, False)
    rows, solves = [], 0
    for orbital in orbitals:
        pairs = orbital.conj() * orbitals
        potentials = solve_complex(pairs, kernel)
        solves += len(pairs)
        rows.append(np.sum(pairs.conj() * potentials, axis=AXES).real)
    return np.array(rows) * (length / grid)**3, solves


def density_matrix_exchange(orbitals, length, mult):
    """Double integral of gamma^2 v; crystal translations limit the r set."""
    grid = orbitals.shape[-1]
    volume_element = (length / grid)**3
    cell = grid // mult
    flat = orbitals.reshape(len(orbitals), -1)
    kernel = coulomb_kernel(length, grid, True)
    real_kernel = fft.irfftn(kernel, s=(grid,) * 3) / volume_element
    action = np.empty((cell // 2, cell // 2, cell, len(orbitals)))
    total = 0.0
    for x, y in itertools.product(range(cell // 2), repeat=2):
        gamma = orbitals[:, x, y, :cell].T @ flat
        shifted = np.array([np.roll(real_kernel, (x, y, z), (0, 1, 2)).ravel()
                            for z in range(cell)])
        shifted *= gamma
        total += np.sum(gamma * shifted)
        action[x, y] = -volume_element * shifted @ flat.T
    return -4 * mult**3 * volume_element**2 * total, action


def ewald_constant(alpha):
    """xi L for a point charge in a neutralizing background, unit cube."""
    n = np.array([m for m in itertools.product(range(-6, 7), repeat=3)
                  if any(m)])
    r = np.sqrt(np.sum(n**2, axis=1))
    real = np.sum(erfc(alpha * r) / r)
    reciprocal = np.sum(np.exp(-(np.pi * r / alpha)**2) / r**2) / np.pi
    return 2 * alpha / np.sqrt(np.pi) + np.pi / alpha**2 - real - reciprocal


# Occupied silicon orbitals and their orthonormality.
grid = 24
orbitals, length, gap, n_basis, test_cutoff = silicon_orbitals(2, grid)
n_occ = len(orbitals)
n_atoms = 64
volume_element = (length / grid)**3
flat = orbitals.reshape(n_occ, -1)
assert np.allclose(flat @ flat.T * volume_element, np.eye(n_occ), atol=1e-10)
assert gap * HARTREE_EV > 0.2

# Full energy with unordered pairs against a route without pairs.
diag_energy, off_energy, solves = unordered_energy(orbitals, length)
pair_energy = diag_energy + off_energy
matrix_energy, _ = density_matrix_exchange(orbitals, length, 2)
assert abs(pair_energy - matrix_energy) < 1e-8 * abs(matrix_energy)
ordered_count = n_occ**2
assert (n_occ, ordered_count, solves) == (128, 16384, 8256)

# Ordered and unordered loops in the 8-atom cell.
small_grid = grid // 2
small, small_length, small_gap, _, _ = silicon_orbitals(1, small_grid)
assert small_gap > 0
small_diag, small_off, small_solves = unordered_energy(small, small_length)
small_energy = small_diag + small_off
small_matrix, small_ordered = ordered_integrals(small, small_length)
assert abs(small_energy + small_matrix.sum()) < 1e-9
assert (small_ordered, small_solves) == (256, 136)

# One potential used for two orbitals gives the full exchange operator.
small_action = unordered_action(small, small_length)
_, matrix_action = density_matrix_exchange(small, small_length, 1)
half_cell = small_grid // 2
sampled_action = np.moveaxis(small_action[:, :half_cell, :half_cell], 0, -1)
action_error = np.max(np.abs(sampled_action - matrix_action))
assert action_error < 1e-9

# The energy symmetry survives a rotation to complex orbitals.
rng = np.random.default_rng(4)
n_small = len(small)
unitary, _ = np.linalg.qr(rng.normal(size=(n_small, n_small))
                          + 1j * rng.normal(size=(n_small, n_small)))
rotated = np.tensordot(unitary, small, axes=(1, 0))
rotated_matrix, _ = ordered_integrals(rotated, small_length)
assert np.allclose(rotated_matrix, rotated_matrix.T, atol=1e-10)
assert abs(rotated_matrix.sum() - small_matrix.sum()) < 1e-9

# Two real pair densities share one complex Poisson solve.
pairs = orbitals[0] * orbitals[:8]
separate = solve_real(pairs, coulomb_kernel(length, grid, True))
packed = solve_complex(pairs[:4] + 1j * pairs[4:],
                       coulomb_kernel(length, grid, False))
assert np.allclose(packed.real, separate[:4], atol=1e-11)
assert np.allclose(packed.imag, separate[4:], atol=1e-11)
packed_count = (solves + 1) // 2

# Periodic Gaussian: check the solver and the meaning of xi.
xi_length = ewald_constant(2.0)
assert abs(xi_length - ewald_constant(2.5)) < 1e-10
xi = xi_length / length
sigma = 1.6
axis = np.fft.fftfreq(grid) * length
r2 = axis[:, None, None]**2 + axis[None, :, None]**2 + axis**2
gaussian = np.exp(-r2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)**1.5
periodic = volume_element * np.sum(
    gaussian * solve_real(gaussian, coulomb_kernel(length, grid, True)))
isolated = 1 / (sigma * np.sqrt(np.pi))
finite_width = 4 * np.pi * sigma**2 / length**3
assert abs(periodic + xi - finite_width - isolated) < 1e-6

# The G = 0 correction must reduce the cell-size dependence.
zero_term = -n_occ * xi
corrected = pair_energy + zero_term
small_corrected = small_energy - n_small * xi_length / small_length
raw_change = abs(pair_energy / n_atoms - small_energy / 8)
corrected_change = abs(corrected / n_atoms - small_corrected / 8)
assert corrected_change < 0.5 * raw_change

# Arithmetic estimate for a production-sized alias-free grid.
cutoff_ev = 400.0
rate = 5e9
g_max = np.sqrt(2 * cutoff_ev / HARTREE_EV)
max_index = int(g_max * length / (2 * np.pi))
minimum_grid = 4 * max_index + 1
cost_grid = fft.next_fast_len(minimum_grid, real=True)
n_points = cost_grid**3
fft_operations = 2 * 2.5 * n_points * np.log2(n_points)
time_ordered = ordered_count * fft_operations / rate
time_unordered = solves * fft_operations / rate
pair_work = fft_operations + 2 * n_points
accumulation = ordered_count * 2 * n_points
total_saving = ((ordered_count * pair_work + accumulation)
                / (solves * pair_work + accumulation))
storage_gb = solves * n_points * 8 / 1e9

# Sizes of effects outside the Gamma-only closed-shell count.
temperature = 300.0
thermal = np.exp(-gap * HARTREE_EV / (2 * KB_EV * temperature))
mesh_orbitals = n_occ * 2**3
mesh_pairs = mesh_orbitals * (mesh_orbitals + 1) // 2

print(f"Silicon lattice constant, rough: {lattice_nm:.3f} nm")
print(f"Cubic cell edge: {length * BOHR_NM:.3f} nm")
print(f"Atoms in cell: {n_atoms}")
print(f"Doubly occupied orbitals: {n_occ}")
print(f"Ordered-pair Poisson solves: {ordered_count}")
print(f"Diagonal pairs: {n_occ}")
print(f"Distinct off-diagonal pairs: {solves - n_occ}")
print(f"Unordered-pair Poisson solves, counted: {solves}")
print(f"Solves saved: {ordered_count - solves}")
print(f"Solve-count saving factor: {ordered_count / solves:.4f}")
print(f"Complex solves after packing two real pairs: {packed_count}")
print(f"Test basis functions: {n_basis}")
print(f"Test orbital cutoff: {test_cutoff * HARTREE_EV:.1f} eV")
print(f"Test grid points per edge: {grid}")
print(f"Test-model gap at sampled points: {gap * HARTREE_EV:.3f} eV")
print(f"Diagonal exchange, G=0 omitted: {diag_energy:.6f} hartree")
print(f"Off-diagonal exchange, with factor 2: {off_energy:.6f} hartree")
print(f"Pair-sum exchange, G=0 omitted: {pair_energy:.6f} hartree")
print(f"Density-matrix exchange, G=0 omitted: {matrix_energy:.6f} hartree")
print(f"8-atom largest exchange-action difference: {action_error:.1e} a.u.")
print(f"8-atom ordered solves: {small_ordered}")
print(f"8-atom unordered solves: {small_solves}")
print(f"8-atom exchange, G=0 omitted: {small_energy:.6f} hartree")
print(f"Cubic Ewald constant xi*L: {xi_length:.6f} (dimensionless)")
print(f"G=0 correction, 64 atoms: {zero_term:.4f} hartree")
print(f"G=0 correction: {zero_term * HARTREE_EV / n_atoms:.3f} eV/atom")
print(f"Corrected exchange, 64 atoms: {corrected:.4f} hartree")
print(f"Corrected exchange: {corrected * HARTREE_EV / n_atoms:.3f} eV/atom")
print(f"8-to-64-atom change, raw: {raw_change * HARTREE_EV:.3f} eV/atom")
print("8-to-64-atom change, corrected: "
      f"{corrected_change * HARTREE_EV:.3f} eV/atom")
print(f"Cost-example orbital cutoff: {cutoff_ev:.0f} eV")
print(f"Largest orbital wave index per axis: {max_index}")
print(f"Minimum alias-free grid per edge: {minimum_grid}")
print(f"Chosen FFT grid per edge: {cost_grid}")
print(f"Grid points: {n_points}")
print(f"FFT operations per solve: {fft_operations:.3e}")
print(f"Chosen arithmetic rate: {rate:.1e} operations/s")
print(f"FFT time, ordered pairs: {time_ordered:.1f} s")
print(f"FFT time, unordered pairs: {time_unordered:.1f} s")
print(f"Operation saving including accumulation: {total_saving:.3f}")
print(f"Storage if all pair potentials are kept: {storage_gb:.1f} GB")
print(f"Temperature for occupation estimate: {temperature:.0f} K")
print(f"Thermal occupation scale exp(-gap/2kT): {thermal:.1e}")
print(f"Spin-polarized unordered solves, 128 per spin: {2 * solves}")
print(f"2x2x2 k-mesh unordered solves: {mesh_pairs}")
print("ALL CHECKS PASSED")
```

It prints:

```
Silicon lattice constant, rough: 0.543 nm
Cubic cell edge: 1.086 nm
Atoms in cell: 64
Doubly occupied orbitals: 128
Ordered-pair Poisson solves: 16384
Diagonal pairs: 128
Distinct off-diagonal pairs: 8128
Unordered-pair Poisson solves, counted: 8256
Solves saved: 8128
Solve-count saving factor: 1.9845
Complex solves after packing two real pairs: 4128
Test basis functions: 895
Test orbital cutoff: 44.6 eV
Test grid points per edge: 24
Test-model gap at sampled points: 1.157 eV
Diagonal exchange, G=0 omitted: -0.375898 hartree
Off-diagonal exchange, with factor 2: -49.415762 hartree
Pair-sum exchange, G=0 omitted: -49.791659 hartree
Density-matrix exchange, G=0 omitted: -49.791659 hartree
8-atom largest exchange-action difference: 2.4e-17 a.u.
8-atom ordered solves: 256
8-atom unordered solves: 136
8-atom exchange, G=0 omitted: -4.411393 hartree
Cubic Ewald constant xi*L: 2.837297 (dimensionless)
G=0 correction, 64 atoms: -17.6964 hartree
G=0 correction: -7.524 eV/atom
Corrected exchange, 64 atoms: -67.4881 hartree
Corrected exchange: -28.694 eV/atom
8-to-64-atom change, raw: 6.165 eV/atom
8-to-64-atom change, corrected: 1.359 eV/atom
Cost-example orbital cutoff: 400 eV
Largest orbital wave index per axis: 17
Minimum alias-free grid per edge: 69
Chosen FFT grid per edge: 72
Grid points: 373248
FFT operations per solve: 3.454e+07
Chosen arithmetic rate: 5.0e+09 operations/s
FFT time, ordered pairs: 113.2 s
FFT time, unordered pairs: 57.0 s
Operation saving including accumulation: 1.945
Storage if all pair potentials are kept: 24.7 GB
Temperature for occupation estimate: 300 K
Thermal occupation scale exp(-gap/2kT): 1.9e-10
Spin-polarized unordered solves, 128 per spin: 16512
2x2x2 k-mesh unordered solves: 524800
ALL CHECKS PASSED
```
